# Why a showerhead reactor without mixing has stirred-tank residence times: a program that tests the result

```python
"""Residence times in a showerhead reactor gap.
Result under test: uniform injection (velocity v0) through the ceiling of a
gap of height H, with radial outflow uniform over the height, gives
W(t) = exp(-t/tau), tau = H/v0, where W is the fraction staying longer than t.
Also tested: the limits of this law for viscous flow, diffusion and reactions.
Scaled symbols: x = r/R, s = height/H (0 wafer, 1 showerhead), theta = t/tau,
f(s) = downward flow / injected flow, Pe = v0*H/D, Re = v0*H/nu.
In a heated gap s is the fraction of the gas mass lying below a height.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, solve_bvp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import exp1

# ---------- example inputs (rough typical values), SI inside ----------
R, H = 0.10, 0.010
p_torr, slm = 75.0, 20.0
T_shower, T_wafer = 330.0, 930.0
pressure = p_torr * const.torr
D_ref, mu_ref = 0.4e-4, 9.0e-6      # m2/s at 298 K, 1 atm; Pa s at 300 K
n_D, n_mu, prandtl, alpha_T = 1.7, 0.7, 0.7, 1.0
molar_mass = 2.016e-3
molar_flow = const.atm * slm * 1e-3 / 60 / (const.R * 273.15)
area = np.pi * R**2

# residence time from inventory, and from the log-mean temperature
T_eff = (T_wafer - T_shower) / np.log(T_wafer / T_shower)
inventory = area * quad(lambda z: pressure / const.R /
                        (T_wafer + (T_shower - T_wafer) * z / H), 0, H)[0]
tau = inventory / molar_flow
v0 = molar_flow * const.R * T_eff / pressure / area
assert abs(tau * v0 / H - 1) < 1e-9
D_gas = D_ref * const.atm / pressure * (T_eff / 298)**n_D
mu = mu_ref * (T_eff / 300)**n_mu
rho = pressure * molar_mass / (const.R * T_eff)
nu = mu / rho
Pe, Re = v0 * H / D_gas, v0 * H / nu

# ---------- ideal law from the enclosed injected flow ----------
def radial_speed(r):
    enclosed = quad(lambda q: 2 * np.pi * q * v0, 0, r)[0]
    return enclosed / (2 * np.pi * r * H)

n_rings = 400
share = (np.arange(n_rings) + 0.5) / n_rings
for exit_radius in (R, 0.4 * R):
    times = np.array([quad(lambda r: 1 / radial_speed(r), r0, exit_radius)[0]
                      for r0 in exit_radius * np.sqrt(share)])
    for theta in (0.5, 1.0, 2.0, 3.0):
        assert abs(np.mean(times > theta * tau) - np.exp(-theta)) < 0.003
    for k_tau in (0.5, 2.0):
        remaining = np.mean(np.exp(-k_tau * times / tau))
        assert abs(remaining - 1 / (1 + k_tau)) < 2e-3

# ---------- any outline: triangular gap, constant edge pressure ----------
angles = np.pi / 2 + 2 * np.pi * np.arange(3) / 3
normals = np.column_stack((np.cos(angles), np.sin(angles)))

def triangle_velocity(points):
    d = 1 - points @ normals.T
    return (d[:, [1]] * d[:, [2]] * normals[0] + d[:, [0]] * d[:, [2]] *
            normals[1] + d[:, [0]] * d[:, [1]] * normals[2]) / 3

grid = np.arange(-2.1, 2.1, 0.012)
points = np.array(np.meshgrid(grid, grid)).reshape(2, -1).T
points = points[np.all(points @ normals.T < 1, axis=1)]
n_start, dt = len(points), 0.02
triangle = {}
for step in range(1, 101):
    k1 = triangle_velocity(points)
    k2 = triangle_velocity(points + dt / 2 * k1)
    k3 = triangle_velocity(points + dt / 2 * k2)
    k4 = triangle_velocity(points + dt * k3)
    points = points + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    points = points[np.all(points @ normals.T < 1, axis=1)]
    if step in (25, 50, 100):
        triangle[step * dt] = len(points) / n_start
for theta, fraction in triangle.items():
    assert abs(fraction - np.exp(-theta)) < 0.005   # lattice counting error

# ---------- second-order reaction, k*c0*tau = 1 ----------
unmixed = quad(lambda q: 1 / (1 - np.log(q)), 0, 1)[0]
assert abs(unmixed - np.e * exp1(1)) < 1e-6
mixed_run = solve_ivp(lambda x, c: 2 / x * (1 - c - c**2), (0.01, 1), [1.0],
                      rtol=1e-9, atol=1e-11)
mixed = mixed_run.y[0, -1]
assert abs(mixed - (np.sqrt(5) - 1) / 2) < 1e-6

# ---------- viscous flow without diffusion ----------
def f_visc(s):
    return 3 * s**2 - 2 * s**3

def df_visc(s):
    return 6 * s * (1 - s)

def visc_time(s):
    return (1 / s - 1) / 3 + 2 / 9 * np.log((3 - 2 * s) / s)

def reached_rim(t, y):
    return y[0] - 1
reached_rim.terminal = True

for x0 in (0.8, 0.3, 0.1):
    path = solve_ivp(lambda t, y: [y[0] * df_visc(y[1]) / 2, -f_visc(y[1])],
                     (0, 60), [x0, 1.0], events=reached_rim,
                     rtol=1e-9, atol=1e-11)
    s_exit = brentq(lambda s: f_visc(s) - x0**2, 1e-6, 1)
    assert abs(path.t_events[0][0] - visc_time(s_exit)) < 1e-5
assert abs(3 * visc_time(1e-6)**2 * f_visc(1e-6) - 1) < 1e-3

def visc_washout(theta):
    return f_visc(brentq(lambda s: visc_time(s) - theta, 1e-6, 1))

purge_visc = visc_time(brentq(lambda s: f_visc(s) - 0.01, 1e-6, 1))

# ---------- collocation model of the gap with vertical diffusion ----------
N = 40
j = np.arange(N + 1)
node = np.cos(np.pi * j / N)
sign = np.where((j == 0) | (j == N), 2.0, 1.0) * (-1.0)**j
Dm = np.outer(sign, 1 / sign) / (node[:, None] - node + np.eye(N + 1))
Dm = 2 * (Dm - np.diag(Dm.sum(axis=1)))
s_node = (1 + node) / 2
moments = np.array([0.0 if k % 2 else 1 / (1 - k**2) for k in j])
weights = np.linalg.solve(
    np.polynomial.chebyshev.chebvander(node, N).T, moments)

class Gap:
    """Tracer in the gap; kappa = scaled diffusivity, drift = thermal."""
    def __init__(self, f, kappa, drift=0.0):
        grad = Dm + drift * np.eye(N + 1)
        flux = kappa[:, None] * grad
        self.op = f[:, None] * Dm + Dm @ flux
        self.full = self.op.copy()
        self.full[0] = flux[0]
        self.full[0, 0] += f[0]
        self.full[N] = grad[N]
        self.out = weights * (Dm @ f)
        source = np.zeros(N + 1)
        source[0] = 1
        self.steady = np.linalg.solve(self.full, source)
        first = self.integrate(self.steady)
        second = self.integrate(first)
        self.mean = self.out @ first
        self.variance = 2 * self.out @ second / self.mean**2 - 1

    def integrate(self, c):
        rhs = -c.copy()
        rhs[[0, N]] = 0
        return np.linalg.solve(self.full, rhs)

    def washout(self, theta):
        edge, inner = [0, N], np.arange(1, N)
        link = -np.linalg.solve(self.full[np.ix_(edge, edge)],
                                self.full[np.ix_(edge, inner)])
        A = (self.op[np.ix_(inner, inner)]
             + self.op[np.ix_(inner, edge)] @ link)
        c = np.zeros(N + 1)
        c[inner] = expm(A * theta) @ self.steady[inner]
        c[edge] = link @ c[inner]
        return self.out @ c

    def purge(self):
        return brentq(lambda t: self.washout(t) - 0.01, 1.5, 12)

log_ratio = np.log(T_shower / T_wafer)
T_node = T_wafer * np.exp(log_ratio * s_node)
kappa_flat = np.full(N + 1, 1 / Pe)
kappa_hot = (T_node / T_eff)**(n_D - 2) / Pe
thermal_drift = alpha_T * log_ratio

# plug outflow stays exponential for any vertical diffusion and drift
for kappa, drift in ((kappa_flat, 0), (5 * kappa_flat, 0),
                     (kappa_hot, thermal_drift)):
    plug = Gap(s_node, kappa, drift)
    assert abs(plug.mean - 1) < 1e-6 and abs(plug.variance - 1) < 1e-6
    start = plug.washout(0.5)
    for theta in (1.0, 3.0):
        assert abs(plug.washout(theta) / start - np.exp(0.5 - theta)) < 1e-3
    assert abs(start - np.exp(-0.5)) < 2e-3   # start-up jump at the inlet

viscous = Gap(f_visc(s_node), kappa_flat)
assert abs(viscous.mean - 1) < 1e-6

# random walk in radius and height, independent of the collocation model
rng = np.random.default_rng(5)
n_walk, dt = 40000, 0.001
x = np.sqrt(rng.random(n_walk))
s = np.ones(n_walk)
walk = {}
for step in range(1, 3001):
    x = x * np.exp(df_visc(s) / 2 * dt)
    s = s - f_visc(s) * dt + np.sqrt(2 * dt / Pe) * rng.standard_normal(len(s))
    s = np.abs(s)
    s = np.where(s > 1, 2 - s, s)
    inside = x < 1
    x, s = x[inside], s[inside]
    if step in (1000, 3000):
        walk[step // 1000] = len(x) / n_walk
for theta, fraction in walk.items():
    # sampling error 0.0025 plus time-step error at the reflecting walls
    assert abs(fraction - viscous.washout(theta)) < 0.015

# ---------- inertia of the gas ----------
mesh = np.linspace(0, 1, 41)
guess = np.array([f_visc(mesh), df_visc(mesh), 6 - 12 * mesh,
                  -12 + 0 * mesh])
flow = solve_bvp(lambda z, y: np.array([y[1], y[2], y[3], -Re * y[0] * y[3]]),
                 lambda a, b: np.array([a[0], a[1], b[0] - 1, b[1]]),
                 mesh, guess, tol=1e-8, max_nodes=5000)
assert flow.success
g0, g1, g2, g3 = flow.sol(mesh)
push = g1**2 - 2 * g0 * g2 - 2 / Re * g3   # must not depend on height
assert np.ptp(push) < 1e-3 * np.mean(push)
pressure_drop = np.mean(push) * rho * v0**2 * R**2 / (8 * H**2)
inertial = Gap(flow.sol(s_node)[0], kappa_flat)

# ---------- temperature gradient: viscosity and density vary ----------
dT = T_shower - T_wafer
def integral_a(T):
    return (T**(1 - n_mu) - T_wafer**(1 - n_mu)) / ((1 - n_mu) * dT)
def primitive_b(T):
    return (T**(2 - n_mu) / (2 - n_mu)
            - T_wafer * T**(1 - n_mu) / (1 - n_mu)) / dT**2
a_node = integral_a(T_node)
b_node = primitive_b(T_node) - primitive_b(T_wafer)
speed = b_node[0] / a_node[0] * a_node - b_node
stretch = Dm @ ((T_node - T_wafer) / dT)
stress = T_node**n_mu * (Dm @ speed) / stretch
assert np.max(np.abs((Dm @ stress) / stretch + 1)) < 1e-4
M = Dm.copy()
M[N] = 0
M[N, N] = 1
rhs = speed.copy()
rhs[N] = 0
f_hot = np.linalg.solve(M, rhs)
f_hot = f_hot / f_hot[0]
hot = Gap(f_hot, kappa_hot)
hot_drift = Gap(f_hot, kappa_hot, thermal_drift)
assert abs(hot.mean - 1) < 1e-6
assert abs(hot_drift.mean - weights @ hot_drift.steady) < 1e-6

# ---------- deposition on a perfectly absorbing wafer ----------
absorb = viscous.full.copy()
absorb[N] = 0
absorb[N, N] = 1
source = np.zeros(N + 1)
source[0] = 1
c_abs = np.linalg.solve(absorb, source)
deposited = (Dm @ c_abs)[N] / Pe
def damp(q):
    return np.exp(-Pe * (q**3 - q**4 / 2))
direct = 1 / (Pe * quad(damp, 0, 1)[0] + damp(1))
assert abs(deposited - direct) < 1e-7
assert abs(deposited + viscous.out @ c_abs - 1) < 1e-7

# ---------- rim beyond the showerhead; uneven injection ----------
rim = 1.1
def rim_time(q):
    def slowness(y):     # travel time per unit of ln(radius)
        radius = np.exp(y)
        return 2 * radius**2 / min(radius, 1)**2
    return (quad(slowness, np.log(q) / 2, 0)[0]
            + quad(slowness, 0, np.log(rim))[0])
rim_mean = quad(rim_time, 0, 1)[0]
rim_var = quad(lambda q: rim_time(q)**2, 0, 1)[0] / rim_mean**2 - 1
assert abs(rim_mean - rim**2) < 1e-5
assert abs(rim_var - rim**-4) < 1e-4

edge_excess = 0.2       # local injection proportional to 1 + 0.2 x^2
b = edge_excess / 2
def uneven_flow(q):
    return (q + b * q**2) / (1 + b)
def uneven_time(q):
    return (1 + b) * np.log((1 + b * q) / (q * (1 + b)))
assert abs(quad(lambda q: 1 / uneven_flow(q), 0.05, 1)[0]
           - uneven_time(0.05)) < 1e-7
def uneven_weight(q):
    return (1 + 2 * b * q) / (1 + b)
uneven_mean = quad(lambda q: uneven_time(q) * uneven_weight(q), 0, 1)[0]
assert abs(uneven_mean - 1) < 1e-6
uneven_var = quad(lambda q: uneven_time(q)**2 * uneven_weight(q), 0, 1)[0] - 1

rayleigh = (const.g * (T_wafer - T_shower) / T_eff * H**3
            / (nu * nu / prandtl))

# ---------- printed numbers ----------
ms = 1e3 * tau
print(f"Radius {R*100:.0f} cm, gap {H*100:.1f} cm, {p_torr:.0f} Torr, "
      f"{slm:.0f} slm")
print(f"Showerhead {T_shower:.0f} K, wafer {T_wafer:.0f} K")
print(f"Input D {D_ref*1e4:.1f} cm2/s (298 K, 1 atm), power {n_D}")
print(f"Input viscosity {mu_ref:.1e} Pa s (300 K), power {n_mu}")
print(f"Prandtl number {prandtl}, thermal diffusion factor {alpha_T}")
print(f"Log-mean temperature {T_eff:.0f} K")
print(f"Injection velocity v0 {v0*100:.1f} cm/s")
print(f"Residence time tau {ms:.1f} ms")
print(f"Radial speed at rim {radial_speed(R)*100:.0f} cm/s")
for r0 in (0.09, R / np.sqrt(2), 0.05, 0.01):
    t0 = quad(lambda r: 1 / radial_speed(r), r0, R)[0]
    print(f"From r0 {r0*100:.2f} cm: time {t0*1e3:.1f} ms, "
          f"flow inside r0 {(r0/R)**2:.3f}")
for theta, fraction in triangle.items():
    print(f"Triangle, t/tau {theta:.1f}: staying {fraction:.4f}, "
          f"exp {np.exp(-theta):.4f}")
print(f"Second order remaining: unmixed {unmixed:.4f}, mixed {mixed:.4f}")
print(f"D in gap {D_gas*1e4:.1f} cm2/s, nu {nu*1e4:.1f} cm2/s")
print(f"Pe {Pe:.2f}, Re {Re:.2f}")
print(f"Vertical mixing time H^2/(pi^2 D) {H**2/np.pi**2/D_gas*1e3:.1f} ms")
print("Fraction staying: ideal / viscous no diffusion / with diffusion")
for theta in (1, 3, 5):
    print(f"  t/tau {theta}: {np.exp(-theta):.4f} / "
          f"{visc_washout(theta):.4f} / {viscous.washout(theta):.4f}")
for theta, fraction in walk.items():
    print(f"Random walk, t/tau {theta}: staying {fraction:.4f}")
print("Relative variance of residence time (ideal 1):")
print(f"  viscous + diffusion {viscous.variance:.3f}")
print(f"  same with inertia {inertial.variance:.3f}")
print(f"  temperature gradient {hot.variance:.3f}")
print(f"  gradient + thermal diffusion {hot_drift.variance:.3f}")
print(f"  plug, rim at {rim*R*100:.0f} cm {rim_var:.3f}")
print(f"  plug, {edge_excess*100:.0f} % more injection at edge "
      f"{uneven_var:.3f}")
print(f"Mean time/tau with thermal diffusion {hot_drift.mean:.3f}")
print(f"Rim delay {(rim**2-1)*ms:.1f} ms")
print("Time to purge the outlet gas to 1 %:")
print(f"  ideal {np.log(100)*ms:.0f} ms")
print(f"  viscous, no diffusion {purge_visc*ms:.0f} ms")
print(f"  viscous + diffusion {viscous.purge()*ms:.0f} ms")
print(f"  temperature gradient {hot.purge()*ms:.0f} ms")
print(f"  gradient + thermal diffusion {hot_drift.purge()*ms:.0f} ms")
print(f"Deposited share, absorbing wafer, no thermal diffusion {deposited:.3f}")
print(f"Outlet diffusion length D/u(R) {D_gas/radial_speed(R)*1e3:.2f} mm")
print(f"Rayleigh number {rayleigh:.2f}")
print(f"Radial pressure drop {pressure_drop/const.torr*1e3:.2f} mTorr")
print("PASS")
```

Output:

```
Radius 10 cm, gap 1.0 cm, 75 Torr, 20 slm
Showerhead 330 K, wafer 930 K
Input D 0.4 cm2/s (298 K, 1 atm), power 1.7
Input viscosity 9.0e-06 Pa s (300 K), power 0.7
Prandtl number 0.7, thermal diffusion factor 1.0
Log-mean temperature 579 K
Injection velocity v0 22.8 cm/s
Residence time tau 43.9 ms
Radial speed at rim 114 cm/s
From r0 9.00 cm: time 9.2 ms, flow inside r0 0.810
From r0 7.07 cm: time 30.4 ms, flow inside r0 0.500
From r0 5.00 cm: time 60.8 ms, flow inside r0 0.250
From r0 1.00 cm: time 202.0 ms, flow inside r0 0.010
Triangle, t/tau 0.5: staying 0.6055, exp 0.6065
Triangle, t/tau 1.0: staying 0.3678, exp 0.3679
Triangle, t/tau 2.0: staying 0.1357, exp 0.1353
Second order remaining: unmixed 0.5963, mixed 0.6180
D in gap 12.5 cm2/s, nu 34.1 cm2/s
Pe 1.82, Re 0.67
Vertical mixing time H^2/(pi^2 D) 8.1 ms
Fraction staying: ideal / viscous no diffusion / with diffusion
  t/tau 1: 0.3679 / 0.2966 / 0.3672
  t/tau 3: 0.0498 / 0.0435 / 0.0481
  t/tau 5: 0.0067 / 0.0155 / 0.0063
Random walk, t/tau 1: staying 0.3704
Random walk, t/tau 3: staying 0.0509
Relative variance of residence time (ideal 1):
  viscous + diffusion 0.965
  same with inertia 0.957
  temperature gradient 0.933
  gradient + thermal diffusion 0.919
  plug, rim at 11 cm 0.683
  plug, 20 % more injection at edge 1.097
Mean time/tau with thermal diffusion 1.026
Rim delay 9.2 ms
Time to purge the outlet gas to 1 %:
  ideal 202 ms
  viscous, no diffusion 272 ms
  viscous + diffusion 199 ms
  temperature gradient 197 ms
  gradient + thermal diffusion 200 ms
Deposited share, absorbing wafer, no thermal diffusion 0.544
Outlet diffusion length D/u(R) 1.10 mm
Rayleigh number 0.61
Radial pressure drop 0.80 mTorr
PASS
```
